# Bruggeman's Two-Thirds Porosity Threshold and Conduction in Connected Porous Silicon: a program that tests the result

```python
"""Result under test: symmetric 3D Bruggeman theory with insulating pores gives
s/sigma_s = 1 - 3 f/2 for porosity f < 2/3 and zero above, whereas connected
periodic silicon skeletons conduct above f = 2/3.
s: effective conductivity; sigma_s: silicon conductivity; f: pore fraction;
t: bar width / period of a cubic frame; R: pore radius / period.
Conductivities are relative to sigma_s unless a unit is printed.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import coo_matrix


def sphere_field(sigma_in, sigma_out):
    """Field in a unit sphere under unit far field, by radial finite volumes."""
    h, n_in, n = 0.004, 750, 1600
    faces = np.exp((np.arange(n + 1) - n_in) * h)
    r = np.exp((np.arange(n) + 0.5 - n_in) * h)
    sig = np.where(np.arange(n) < n_in, sigma_in, sigma_out)
    g = faces[1:-1] * 2 * sig[:-1] * sig[1:] / ((sig[:-1] + sig[1:]) * h)
    diag = -2 * sig * r * h
    diag[:-1] -= g
    diag[1:] -= g
    diag[0] -= sig[0] * faces[0] * np.exp(-h / 2)
    g_outer = 2 * sig[-1] * faces[-1] / h
    diag[-1] -= g_outer
    rhs = np.zeros(n)
    rhs[-1] = -g_outer * faces[-1]
    bands = np.zeros((3, n))
    bands[0, 1:] = g
    bands[1] = diag
    bands[2, :-1] = g
    u = solve_banded((1, 1), bands, rhs)
    return u[400] / r[400]


def bruggeman_root(f, pore_sigma):
    """Positive root of the vanishing mean dipole condition, sigma_s = 1."""
    def mean_dipole(log_s):
        s = np.exp(log_s)
        return (f * (pore_sigma - s) / (pore_sigma + 2 * s)
                + (1 - f) * (1 - s) / (1 + 2 * s))
    return np.exp(brentq(mean_dipole, np.log(pore_sigma), 0.0, xtol=1e-13))


def cell_conductivity(solid):
    """Periodic voxel current problem; pores carry no current."""
    n_nodes = int(solid.sum())
    index = np.full(solid.shape, -1)
    index[solid] = np.arange(n_nodes)
    starts, ends = [], []
    for axis in range(3):
        neighbour = np.roll(index, -1, axis=axis)
        joined = (index >= 0) & (neighbour >= 0)
        starts.append(index[joined])
        ends.append(neighbour[joined])
    zi, zj = starts[2], ends[2]
    i, j = np.concatenate(starts), np.concatenate(ends)
    degree = np.bincount(np.concatenate((i, j)), minlength=n_nodes)
    nodes = np.arange(n_nodes)
    rows = np.concatenate((i, j, nodes))
    cols = np.concatenate((j, i, nodes))
    vals = np.concatenate((-np.ones(2 * len(i)), degree.astype(float)))
    matrix = coo_matrix((vals, (rows, cols)), shape=(n_nodes, n_nodes)).tocsr()
    b = (np.bincount(zj, minlength=n_nodes)
         - np.bincount(zi, minlength=n_nodes)).astype(float)
    phi = np.zeros(n_nodes)
    res = b.copy()
    norm0 = res @ res
    if norm0 > 0:
        scale = 1.0 / np.maximum(degree, 1)
        z = scale * res
        direction = z.copy()
        rz = res @ z
        for _ in range(4000):
            image = matrix @ direction
            alpha = rz / (direction @ image)
            phi += alpha * direction
            res -= alpha * image
            if res @ res < 1e-18 * norm0:
                break
            z = scale * res
            new_rz = res @ z
            direction = z + (new_rz / rz) * direction
            rz = new_rz
        else:
            raise RuntimeError("current solver did not converge")
    return np.sum(1 + phi[zi] - phi[zj]) / solid.size


def frame(n, width):
    inside = np.arange(n) < width
    x, y, z = np.meshgrid(inside, inside, inside, indexing="ij")
    return (x.astype(int) + y + z) >= 2


def spherical_pore(n, radius):
    c = (np.arange(n) + 0.5) / n - 0.5
    return (c[:, None, None]**2 + c[None, :, None]**2
            + c[None, None, :]**2) > radius**2


def frame_porosity(t):
    return 1 - 3 * t**2 + 2 * t**3


def frame_bounds(t):
    return t**2, 1 / (1 / (2 - t) + (1 - t) / t**2)


def sphere_porosity(radius):
    """Valid up to radius 1/sqrt(2), before the caps overlap."""
    h = max(radius - 0.5, 0.0)
    return 4 * np.pi * radius**3 / 3 - 2 * np.pi * h**2 * (3 * radius - h)


def maxwell(f):
    return 2 * (1 - f) / (2 + f)


# Single-sphere fields and self-consistency of the averages.
tiny = 1e-9
field_void = sphere_field(tiny, 1.0)
for inner, outer in ((tiny, 1.0), (10.0, 1.0), (1.0, 0.4)):
    expected = 3 * outer / (inner + 2 * outer)
    assert abs(sphere_field(inner, outer) - expected) < 1e-3
f_check = 0.4
s_check = 1 - 1.5 * f_check
e_void = sphere_field(tiny, s_check)
e_si = sphere_field(1.0, s_check)
mean_field = f_check * e_void + (1 - f_check) * e_si
mean_current = (1 - f_check) * e_si
assert abs(mean_field - 1) < 1e-3
assert abs(mean_current - s_check) < 1e-3
print(f"Field in insulating sphere / far field: {field_void:.4f}")
print(f"Averages at f={f_check}: field {mean_field:.4f}, "
      f"current {mean_current:.4f}")

# Physical root as the pore conductivity tends to zero.
for f in (0.2, 0.4, 0.6):
    root = bruggeman_root(f, tiny)
    assert abs(root - (1 - 1.5 * f)) < 1e-6
    print(f"Bruggeman root at f={f:.1f}: {root:.5f} sigma_s")
root_at = bruggeman_root(2 / 3, tiny)
root_above = bruggeman_root(0.8, tiny)
assert abs(root_at / np.sqrt(tiny / 2) - 1) < 1e-3
assert abs(root_above / tiny * (3 * 0.8 - 2) - 1) < 1e-3
print(f"Pore conductivity in limit test: {tiny:.1e} sigma_s")
print(f"Root at f=2/3: {root_at:.3e} sigma_s")
print(f"Root at f=0.8: {root_above:.3e} sigma_s")

# Dilute spherical pores check the three-dimensional solver.
radius_dilute = (3 * 0.1 / (4 * np.pi))**(1 / 3)
dilute = cell_conductivity(spherical_pore(40, radius_dilute))
assert abs(dilute - maxwell(0.1)) < 0.02
print(f"Dilute pores f=0.1: solver {dilute:.4f}, "
      f"Maxwell {maxwell(0.1):.4f} sigma_s")

# Connected cubic frames, with rigorous lower and upper bounds.
frame_values = {}
for width in (20, 16, 12, 8):
    t = width / 40
    solid = frame(40, width)
    f = 1 - solid.mean()
    value = cell_conductivity(solid)
    low, high = frame_bounds(t)
    assert abs(f - frame_porosity(t)) < 1e-12
    assert low < value < high
    frame_values[width] = value
    print(f"Frame t={t:.1f}, f={f:.3f}: {value:.4f} sigma_s; "
          f"bounds {low:.4f}, {high:.4f}; "
          f"Bruggeman {max(0, 1 - 1.5 * f):.4f}")
t_limit = 1e-4
for bound in frame_bounds(t_limit):
    assert abs(bound / (1 - frame_porosity(t_limit)) - 1 / 3) < 1e-3
t_two_thirds = brentq(lambda t: frame_porosity(t) - 2 / 3, 0.1, 0.9)
print(f"Frame width/period at f=2/3: {t_two_thirds:.4f}")

main_solid = frame(60, 18)
relative_s = cell_conductivity(main_solid)
assert abs(relative_s / frame_values[12] - 1) < 0.03
print(f"Frame t=0.3 on 60^3 grid: {relative_s:.4f} sigma_s")
cut_solid = frame(40, 12)
cut_solid[:, :, 30] = False
cut_value = cell_conductivity(cut_solid)
assert abs(cut_value) < 1e-7
print(f"Same frame, porosity before cut: {1 - frame(40, 12).mean():.4f}")
print(f"Porosity after one-voxel cut: {1 - cut_solid.mean():.4f}")
print(f"Cut-frame conductivity below 1e-7 sigma_s: {abs(cut_value) < 1e-7}")

# Overlapping spherical pores, drawn in voxels, near the frame's porosity.
porosity = frame_porosity(0.3)
radius = brentq(lambda q: sphere_porosity(q) - porosity, 0.5, 0.7)
pore40, pore60 = spherical_pore(40, radius), spherical_pore(60, radius)
sphere40, sphere60 = cell_conductivity(pore40), cell_conductivity(pore60)
segment = radius**2 * np.arccos(0.5 / radius) - 0.5 * np.sqrt(radius**2 - 0.25)
neck_area = 1 - np.pi * radius**2 + 4 * segment
assert abs(1 - pore60.mean() - porosity) < 0.01
assert abs(sphere40 / sphere60 - 1) < 0.10
assert sphere60 > neck_area > 0
radius_close = 1 / np.sqrt(2)
closing_porosity = sphere_porosity(radius_close)
assert abs(1 - spherical_pore(100, radius_close).mean()
           - closing_porosity) < 0.005
assert cell_conductivity(spherical_pore(40, 0.66)) > 1e-4
assert abs(cell_conductivity(spherical_pore(40, 0.72))) < 1e-7
print(f"Spherical pores f={porosity:.3f}: R/L={radius:.4f}")
print(f"Spherical-pore skeleton: {sphere40:.4f} (40^3), "
      f"{sphere60:.4f} (60^3) sigma_s")
print(f"Straight-column lower bound: {neck_area:.4f} sigma_s")
print(f"Maxwell estimate at this porosity: {maxwell(porosity):.4f} sigma_s")
print(f"Spherical-pore skeleton disconnects at f={closing_porosity:.4f}")

# Example in the rough regime of mesoporous p+ silicon.
period_nm, width_nm = 30.0, 9.0
holes_cm3, mobility, temperature = 1e19, 60.0, 300.0
bulk = const.e * holes_cm3 * mobility
layer = relative_s * bulk
print(f"Period {period_nm:.0f} nm; bar width {width_nm:.0f} nm; "
      f"porosity {100 * porosity:.1f} %")
print(f"Hole density {holes_cm3:.1e} cm^-3; mobility {mobility:.0f} cm2/Vs; "
      f"temperature {temperature:.0f} K")
print(f"Silicon conductivity: {bulk:.2f} S/cm")
print(f"Ideal frame conductivity: {layer:.2f} S/cm")
print(f"Ideal frame resistivity: {1 / layer:.4f} ohm cm")

# Rough sizes of omitted effects.
traps_cm2 = 1e12
trapped_fraction = 4 * traps_cm2 / (holes_cm3 * width_nm * 1e-7)
closing_traps = holes_cm3 * width_nm * 1e-7 / 4
core_nm = width_nm * np.sqrt(1 - trapped_fraction)
print(f"Surface traps {traps_cm2:.1e} cm^-2: "
      f"trapped hole fraction {trapped_fraction:.3f}")
print(f"Undepleted core width: {core_nm:.2f} nm")
print(f"Density of filled traps that empties a bar: {closing_traps:.2e} cm^-2")

mass_ratio, dos_mass_ratio = 0.4, 1.0
mass = mass_ratio * const.m_e
thermal_energy = const.k * temperature
speed = np.sqrt(3 * thermal_energy / mass)
path_nm = speed * mobility * 1e-4 * mass / const.e * 1e9
boundary_factor = 1 / (1 + path_nm / width_nm)
confinement = (const.hbar * np.pi / (width_nm * 1e-9))**2 / mass / const.e
valence_states = 2 * (dos_mass_ratio * const.m_e * thermal_energy
                      / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
dopants = holes_cm3 * width_nm**2 * (period_nm - width_nm) * 1e-21
print(f"Masses / electron mass: transport {mass_ratio}, "
      f"density of states {dos_mass_ratio}")
print(f"Mean free path {path_nm:.2f} nm; "
      f"boundary-scattering factor {boundary_factor:.3f}")
print(f"Confinement energy {confinement:.4f} eV; "
      f"thermal energy {thermal_energy / const.e:.4f} eV")
print(f"Hole density / valence density of states: "
      f"{holes_cm3 / valence_states:.3f}")
print(f"Dopants per free bar: {dopants:.1f}; "
      f"relative fluctuation {1 / np.sqrt(dopants):.3f}")
reduced = layer * (1 - trapped_fraction) * boundary_factor
print(f"Rough conductivity after trapping and boundary scattering: "
      f"{reduced:.2f} S/cm")

barrier_ev, gap_nm = 4.0, 1.0
decay = np.sqrt(2 * const.m_e * barrier_ev * const.e) / const.hbar
tunnel = np.exp(-2 * decay * gap_nm * 1e-9)
print(f"Tunnelling factor, {gap_nm:.0f} nm gap and {barrier_ev:.0f} eV "
      f"barrier: {tunnel:.2e}")
bias_v, thickness_cm, thermal_conductivity = 0.01, 1e-3, 0.01
field = bias_v / thickness_cm
bar_field = field * relative_s / 0.3**2
heating = layer * field**2 * thickness_cm**2 / (2 * thermal_conductivity)
print(f"Bias {bias_v * 1e3:.0f} mV; layer thickness "
      f"{thickness_cm * 1e4:.0f} um")
print(f"Mean field {field * 1e-6:.2e} MV/cm; "
      f"free-bar field {bar_field * 1e-6:.2e} MV/cm")
print(f"Thermal conductivity {thermal_conductivity:.2f} W/(cm K); "
      f"temperature rise {heating:.3f} K")
hot_temperature, exponent = 350.0, 2.2
hot_factor = (hot_temperature / temperature)**(-exponent)
print(f"Lightly doped silicon, not this layer: mobility factor at {hot_temperature:.0f} K "
      f"(exponent {exponent}): {hot_factor:.3f}")
print("finished without a failed check")
```

Output:

```
Field in insulating sphere / far field: 1.5000
Averages at f=0.4: field 1.0000, current 0.4000
Bruggeman root at f=0.2: 0.70000 sigma_s
Bruggeman root at f=0.4: 0.40000 sigma_s
Bruggeman root at f=0.6: 0.10000 sigma_s
Pore conductivity in limit test: 1.0e-09 sigma_s
Root at f=2/3: 2.236e-05 sigma_s
Root at f=0.8: 2.500e-09 sigma_s
Dilute pores f=0.1: solver 0.8525, Maxwell 0.8571 sigma_s
Frame t=0.5, f=0.500: 0.3136 sigma_s; bounds 0.2500, 0.3750; Bruggeman 0.2500
Frame t=0.4, f=0.648: 0.1916 sigma_s; bounds 0.1600, 0.2286; Bruggeman 0.0280
Frame t=0.3, f=0.784: 0.1025 sigma_s; bounds 0.0900, 0.1195; Bruggeman 0.0000
Frame t=0.2, f=0.896: 0.0434 sigma_s; bounds 0.0400, 0.0486; Bruggeman 0.0000
Frame width/period at f=2/3: 0.3870
Frame t=0.3 on 60^3 grid: 0.1029 sigma_s
Same frame, porosity before cut: 0.7840
Porosity after one-voxel cut: 0.7863
Cut-frame conductivity below 1e-7 sigma_s: True
Spherical pores f=0.784: R/L=0.5939
Spherical-pore skeleton: 0.0981 (40^3), 0.0995 (60^3) sigma_s
Straight-column lower bound: 0.0551 sigma_s
Maxwell estimate at this porosity: 0.1552 sigma_s
Spherical-pore skeleton disconnects at f=0.9651
Period 30 nm; bar width 9 nm; porosity 78.4 %
Hole density 1.0e+19 cm^-3; mobility 60 cm2/Vs; temperature 300 K
Silicon conductivity: 96.13 S/cm
Ideal frame conductivity: 9.89 S/cm
Ideal frame resistivity: 0.1011 ohm cm
Surface traps 1.0e+12 cm^-2: trapped hole fraction 0.444
Undepleted core width: 6.71 nm
Density of filled traps that empties a bar: 2.25e+12 cm^-2
Masses / electron mass: transport 0.4, density of states 1.0
Mean free path 2.52 nm; boundary-scattering factor 0.781
Confinement energy 0.0232 eV; thermal energy 0.0259 eV
Hole density / valence density of states: 0.398
Dopants per free bar: 17.0; relative fluctuation 0.242
Rough conductivity after trapping and boundary scattering: 4.29 S/cm
Tunnelling factor, 1 nm gap and 4 eV barrier: 1.26e-09
Bias 10 mV; layer thickness 10 um
Mean field 1.00e-05 MV/cm; free-bar field 1.14e-05 MV/cm
Thermal conductivity 0.01 W/(cm K); temperature rise 0.049 K
Lightly doped silicon, not this layer: mobility factor at 350 K (exponent 2.2): 0.712
finished without a failed check
```
